\section*{Rate-constant sensitivities of kinetic Monte Carlo averages as path covariances}

\section{Sensitivity from unperturbed trajectories}

A silicon film grows from dichlorosilane, SiH$_2$Cl$_2$. Each adsorbed molecule leaves one silicon atom and two chlorine atoms, and the chlorine blocks further adsorption until it departs as HCl. A kinetic Monte Carlo simulation gives the mean thickness after a chosen time. How strongly does this thickness depend on the rate constant for chlorine removal? Two independent simulations at different rates require a choice of step: a very small one buries the difference of their means in sampling noise, and a large one adds bias. The trajectories at the original rate already contain the answer.

\subsection{The weight of a trajectory}

Let $X_s$ be a Markov jump process on a countable set of states. In state $x$, channel $j$ fires with propensity
\begin{equation}
a_j(x)=k_jh_j(x),\qquad a_0(x)=\sum_j a_j(x), \label{prop}
\end{equation}
where $h_j$ contains no rate constant. The horizon $t$ is fixed, and only finitely many events occur before it. Define
\begin{equation}
N_j=\text{number of $j$ events in }[0,t],\quad
A_j=\int_0^t a_j(X_s)\,ds,\quad M_j=N_j-A_j. \label{defs}
\end{equation}

Consider a path that visits $x_0,\dots,x_m$ with waiting times $\tau_1,\dots,\tau_m$ and channels $j_1,\dots,j_m$. The waiting time in $x_{i-1}$ has density $a_0e^{-a_0\tau_i}$, and the event is of type $j_i$ with probability $a_{j_i}/a_0$. Their product is $a_{j_i}e^{-a_0\tau_i}$. After the last event the system survives without a jump until $t$, which contributes another exponential. Hence the path density is
\begin{equation}
p=p_0(x_0)\left[\prod_{i=1}^{m}k_{j_i}h_{j_i}(x_{i-1})\right]
\exp\left[-\sum_j k_j\int_0^t h_j(X_s)\,ds\right]. \label{density}
\end{equation}
Replace $k_j$ by $rk_j$, keeping the other rate constants and $p_0$ fixed. Each $j$ event gains a factor $r$, and the exponent changes by $-(r-1)A_j$. The ratio of the two densities is therefore
\begin{equation}
w_r=r^{N_j}e^{-(r-1)A_j},\qquad
\langle F\rangle_{rk_j}=\langle Fw_r\rangle_{k_j}, \label{weight}
\end{equation}
for an observable $F$ that depends on the path but not explicitly on $k_j$.

\subsection{The covariance formula}

Differentiation of the weight gives
\begin{equation}
\frac{\partial w_r}{\partial r}=w_r\left(\frac{N_j}{r}-A_j\right),\qquad
\left.\frac{\partial w_r}{\partial r}\right|_{r=1}=M_j. \label{dw}
\end{equation}
Since $d(rk_j)/(rk_j)=dr$ at $r=1$, this is also the derivative with respect to $\ln k_j$.

The derivative may be taken inside the average if, for example, $a_j\le C$ and $\langle F^2\rangle$ is finite. For $|r-1|\le\delta<1$, equation \eqref{dw} gives
\begin{equation}
\left|\frac{\partial w_r}{\partial r}\right|\le
(1+\delta)^{N_j}e^{\delta Ct}\left(\frac{N_j}{1-\delta}+Ct\right). \label{dom}
\end{equation}
For any $z>1$, the weight $z^{N_j}e^{-(z-1)A_j}$ has mean at most one, because it turns one path density into another. As $A_j\le Ct$, it follows that $\langle z^{N_j}\rangle\le e^{(z-1)Ct}$. The right side of \eqref{dom} therefore has a finite second moment. By the Cauchy--Schwarz inequality its product with $|F|$ is integrable, and dominated convergence permits the exchange. The result is $\partial\langle F\rangle/\partial\ln k_j=\langle FM_j\rangle$. Setting $F=1$ gives
\begin{equation}
\langle M_j\rangle=0,\qquad \langle N_j\rangle=\langle A_j\rangle, \label{zero}
\end{equation}
so that
\begin{equation}
\boxed{\frac{\partial\langle F\rangle}{\partial\ln k_j}
=\langle FM_j\rangle-\langle F\rangle\langle M_j\rangle
=\operatorname{Cov}(F,M_j).} \label{main}
\end{equation}

The score $M_j$ measures the surplus of events over the number expected from the states actually visited. A high count alone may mean that the path spent much time in states favourable to the event. Subtracting $A_j$ removes that part.

If $F$ or $p_0$ depends on $k_j$, the product rule adds two terms:
\begin{equation}
\frac{\partial\langle F\rangle}{\partial\ln k_j}
=\operatorname{Cov}(F,M_j)
+\left\langle\frac{\partial F}{\partial\ln k_j}\right\rangle
+\operatorname{Cov}\left(F,\frac{\partial\ln p_0}{\partial\ln k_j}\right). \label{extra}
\end{equation}
The last average is a covariance because normalization gives $\sum_x\partial p_0(x)/\partial\ln k_j=0$. The states with $p_0>0$ are assumed not to change with $k_j$. A start from the stationary distribution generally needs this term. The observable $F=A_j$ needs the middle one: at fixed path $\partial A_j/\partial\ln k_j=A_j$, so its derivative is $\operatorname{Cov}(A_j,M_j)+\langle A_j\rangle$.

\subsection{Consequences}

\paragraph{Moments of the scores.} Take $p_0$ fixed and apply \eqref{extra} to $F=M_i$. Its mean is zero for every $k_j$, so the left side vanishes. At fixed path $\partial M_i/\partial\ln k_j=-\delta_{ij}A_j$. Therefore
\begin{equation}
0=\langle M_iM_j\rangle-\delta_{ij}\langle A_j\rangle
\quad\Longrightarrow\quad
\langle M_iM_j\rangle=\delta_{ij}\langle N_j\rangle. \label{orth}
\end{equation}
Scores of different channels are uncorrelated, although the counts themselves need not be.

Write $D_j=\operatorname{Cov}(F,M_j)$ and $c_j=D_j/\langle N_j\rangle$. A variance cannot be negative, so
\begin{equation}
\begin{aligned}
0&\le\operatorname{Var}\Big(F-\sum_jc_jM_j\Big)
=\operatorname{Var}F-2\sum_jc_jD_j+\sum_jc_j^2\langle N_j\rangle\\
&=\operatorname{Var}F-\sum_j\frac{D_j^2}{\langle N_j\rangle}.
\end{aligned} \label{bound}
\end{equation}
A quantity that responds strongly to a rarely firing channel must fluctuate strongly.

\paragraph{Time scaling.} Multiplying every rate constant by $r$ runs the same process $r$ times faster. For an event count $N_a$ this means $\langle N_a\rangle(t;rk)=\langle N_a\rangle(rt;k)$. Differentiation at $r=1$, with $p_0$ fixed, gives
\begin{equation}
\sum_j\frac{\partial\langle N_a\rangle}{\partial\ln k_j}
=t\frac{d\langle N_a\rangle}{dt}. \label{scale}
\end{equation}
The same argument holds for a function of the final state.

\paragraph{Other parameters.} If a parameter $\lambda$ enters through the rate constants alone, the chain rule gives
\begin{equation}
\frac{d\langle F\rangle}{d\lambda}
=\sum_j\frac{\partial\ln k_j}{\partial\lambda}\operatorname{Cov}(F,M_j). \label{chain}
\end{equation}
A transition-state energy shared by a forward and a reverse process thus brings in the sum of their scores.

\subsection{Chlorine blocking in silicon epitaxy}

The model surface, a Si(100) face, has $L=20$ sites paired into ten dimers and is initially bare. It is held at 1100 K under 0.10 Torr of dichlorosilane. Adsorption (channel $a$) needs a bare dimer and adds one silicon atom and two chlorine atoms; the hydrogen is taken to leave at once. Chlorine removal (channel $d$) is an effective first-order process, the hydrogen in the departing HCl being supplied by a constant background of H$_2$. The hydrogen coverage and its temperature dependence are absorbed into the effective rate constant $k_d$. Chlorine hops quickly enough to be randomly placed between reactions, so its number $n$ specifies the state. A given dimer is then bare with probability $(L-n)(L-n-1)/[L(L-1)]$. Multiplication by $L/2$ dimers gives
\begin{equation}
a_a=k_a\frac{(L-n)(L-n-1)}{2(L-1)},\qquad a_d=k_dn. \label{model}
\end{equation}

The kinetic parameters are rough typical values. With a prefactor of $10^{15}$ s$^{-1}$, an effective barrier $E_d=3.10$ eV and $k_BT=0.094791$ eV,
\begin{equation}
k_d=10^{15}e^{-E_d/(k_BT)}\ \text{s}^{-1}\approx6.27\ \text{s}^{-1}.
\end{equation}
The gas impact rate $P/\sqrt{2\pi mk_BT}$ on the area of one dimer, times a sticking probability of $10^{-3}$, gives $k_a=31.1$ s$^{-1}$.

After 1 s the means are $\langle N_a\rangle=45.416$, $\langle N_d\rangle=78.043$ and $\langle n\rangle=12.79$. They satisfy the chlorine balance $2\langle N_a\rangle-\langle N_d\rangle=\langle n\rangle$. One atomic layer contains $L$ silicon atoms and has a height of one quarter of the lattice constant, so the thickness is
\begin{equation}
\frac{45.416}{20}\times\frac{0.5431\ \text{nm}}{4}=0.308\ \text{nm}
=3.08\ \text{\AA}. \label{thick}
\end{equation}

The two sides of \eqref{main} were computed separately. The master equation was solved at rate constants changed by $\pm10^{-3}$ in $\ln k_j$. The covariances came from the joint cumulant generating function of counts and integrated propensities at unchanged rates. For $F=N_a$ both routes give 10.5385 for $k_a$ and 29.5317 for $k_d$. Forty thousand sampled trajectories give $10.42\pm0.14$ and $29.38\pm0.22$, with one standard error quoted.

The count alone would not do: $\operatorname{Cov}(N_a,N_a)=14.31$, whereas the derivative is 10.54. For the integrated propensity, $\operatorname{Cov}(A_a,M_a)=-34.88$ even has the wrong sign, and the explicit term $\langle A_a\rangle=45.42$ restores 10.54. The bound \eqref{bound} reads
\begin{equation}
14.31\ \ge\ \frac{10.54^2}{45.42}+\frac{29.53^2}{78.04}=13.62,
\end{equation}
so the part of the count linear in the two scores carries about 95\% of its variance.

Equation \eqref{weight} also handles small finite changes. Reweighting the same trajectories to $1.05k_d$ predicts a count of $46.87\pm0.13$; the master equation at that rate gives 46.88. Most of this error comes from the scatter of the weights multiplied by the large mean count. Dividing $\sum Fw_r$ by $\sum w_r$ instead of by the number of paths lowers the standard error to about 0.02. Larger changes become rapidly noisier, because the weight concentrates on few paths. At $1.2k_d$ the heaviest 5\% of the paths carry about half of it, and the standard error is about 1.2 for the plain average and 0.16 for the normalized one, against a shift of 5.7 in the count. At $1.3k_d$ these errors are about 7 and 1.2.

\subsection{Transient and steady growth}

Divided by $\langle N_a\rangle$, the derivatives become the logarithmic sensitivities $S_a=0.232$ and $S_d=0.650$. Their sum is 0.882, not one. Equation \eqref{scale} explains this: $t\,d\langle N_a\rangle/dt=40.07$ is smaller than $\langle N_a\rangle=45.42$, because the bare surface first takes up molecules faster than the chlorinated one. The surplus of 5.35 events survives in the count after the coverage has settled.

The steady limit can be found by hand for a large surface. With coverage $\theta=n/L$ and fluctuations neglected, \eqref{model} gives
\begin{equation}
\frac{d\theta}{dt}=k_a(1-\theta)^2-k_d\theta. \label{mf}
\end{equation}
Setting this to zero with $k_a/k_d=4.961$ gives $\theta=0.641$; the finite model has 0.6395 at 1 s. Taking logarithms of $k_a(1-\theta)^2=k_d\theta$ and differentiating at fixed $k_a$,
\begin{equation}
-\frac{2\theta}{1-\theta}\,d\ln\theta=d\ln k_d+d\ln\theta
\quad\Longrightarrow\quad
\frac{d\ln\theta}{d\ln k_d}=-\frac{1-\theta}{1+\theta}. \label{dtheta}
\end{equation}
The steady growth rate per site is $k_d\theta/2$, since two chlorine atoms leave for each silicon atom added. Its sensitivities are therefore
\begin{equation}
S_d=1-\frac{1-\theta}{1+\theta}=\frac{2\theta}{1+\theta}=0.78,\qquad
S_a=\frac{1-\theta}{1+\theta}=0.22, \label{steady}
\end{equation}
where $S_a=1-S_d$ follows because the steady rate is proportional to a common factor in all rate constants. In this mean-field model a nearly bare surface ($\theta\to0$) is limited by adsorption and a nearly full one ($\theta\to1$) by chlorine removal.

Now let $\beta=1/(k_BT)$ and define $E_{\rm app}=-d\ln\langle N_a\rangle/d\beta$. At fixed pressure and sticking probability $k_a\propto T^{-1/2}\propto\beta^{1/2}$, so $\partial\ln k_a/\partial\beta=k_BT/2$. For removal $\partial\ln k_d/\partial\beta=-E_d$. Equation \eqref{chain} then gives
\begin{equation}
E_{\rm app}=E_dS_d-\tfrac12k_BTS_a
=3.10\times0.650-0.047\times0.232\approx2.00\ \text{eV}. \label{eapp}
\end{equation}
Direct variation of the temperature in the master equation gives the same value. With the steady sensitivities \eqref{steady}, the same expression gives about 2.41 eV. The apparent activation energy is thus below the removal barrier, and it depends on the growth time when the initial transient is included.

\subsection{Sampling error and the recent score}

In a simulation one averages $(F-\overline F)M_j$, where $\overline F$ is the sample mean. For $R$ independent paths this has expectation $(1-1/R)\operatorname{Cov}(F,M_j)$, a negligible bias here. Without centring, the product contains $\langle F\rangle M_j$, whose standard deviation is $\langle F\rangle\sqrt{\langle N_j\rangle}$ by \eqref{orth}. For $F=N_a$ and $j=d$ this is $45.4\sqrt{78.0}=401$. The sampled standard deviation per path is 404 uncentred and 44 centred.

For comparison, let the same total number of paths be divided between two independent sets of runs, with $\ln k_d$ changed by $\pm h$. The difference quotient then has a standard deviation per path of about $\sqrt{\operatorname{Var}F}/h=3.78/h$, which is 378 for $h=0.01$ and 38 for $h=0.1$. The score is thus not always the less noisy choice. Its advantages are that it needs no step and that one set of runs serves every rate constant.

If $F$ and $M_j$ are approximately jointly Gaussian, the centred product has variance
\begin{equation}
\operatorname{Var}\big[(F-\langle F\rangle)M_j\big]\approx
\operatorname{Var}F\,\langle N_j\rangle+D_j^2. \label{gauss}
\end{equation}
The numbers above give $\sqrt{14.31\times78.04+29.53^2}=44.6$, close to the sampled 43.8. For an event count at long times, $\operatorname{Var}F$, $\langle N_j\rangle$ and $D_j$ all grow in proportion to $t$. The relative standard deviation per path then tends to a constant. The sampled value is about 1.5 at both 1 s and 4 s.

A function of the final state behaves differently. For $F=n(t)$ both $\operatorname{Var}F$ and $D_j$ settle, while $\langle N_j\rangle$ keeps growing. The estimator variance for $k_d$ is 336, 673 and 1347 at 1, 2 and 4 s, which is linear growth. Old events add noise about a state that has forgotten them.

The remedy is to keep only the score of the last interval of length $w$. Apply \eqref{extra} to that interval, whose initial distribution is $p_{t-w}$. The omitted part is
\begin{equation}
B_w=\sum_x\langle F\rangle_{x,w}\,
\frac{\partial p_{t-w}(x)}{\partial\ln k_j}, \label{bias}
\end{equation}
where $\langle F\rangle_{x,w}$ is the mean of $F$ a time $w$ after starting in $x$. In a finite chain that relaxes to a unique stationary state, this mean loses its dependence on $x$ as $w$ grows. Then $B_w\to0$, because the derivatives of the probabilities sum to zero.

In the steady state the derivative of $\langle n\rangle$ with respect to $\ln k_d$ is $-2.777$. Windows of 0.02, 0.10 and 0.30 s give covariances of $-1.218$, $-2.623$ and $-2.777$, with omitted parts of $-1.559$, $-0.154$ and $-0.0005$. Linearizing \eqref{mf} about its steady state gives the relaxation rate
\begin{equation}
2k_a(1-\theta)+k_d=2(31.1)(0.359)+6.27\approx29\ \text{s}^{-1},
\end{equation}
which accounts for the decay. For a standard error of 5\% of the derivative, the 0.30 s window from a stationary start needs about 5600 paths. The full score over 4 s from a bare surface needs about 70\,000. A slowly relaxing surface would need a longer window and lose much of this gain.

\subsection{The model beside a real reactor}

The steady model rate, 0.272 nm/s or about 16 nm per minute, lies in the broad range used for reduced-pressure silicon epitaxy. This agreement in size does not validate the parameters. By \eqref{mf}, raising the removal barrier by 0.1 eV divides $k_d$ by 2.87 and lowers steady growth by about 58\%, so the rough barrier is a leading uncertainty. A tenfold smaller sticking probability would lower steady growth by about as much. A temperature error of 1 K changes the 1 s thickness by 1.9\%.

Real reactors also break the assumption that products and hydrogen leave the surface alone. With rough inputs and each effect added separately to the steady model, HCl readsorption at 0.01 Torr with a sticking probability of $10^{-3}$ changes growth by $-6.1\%$ (ten times that probability would give $-39\%$), and hydrogen blocking under 20 Torr of H$_2$ by $-2.6\%$. The hydrogen estimate assumes that the atoms stay paired on dimers and merely reduce $k_a$; atoms spread over single sites would block more dimers, so the true blocking may be several times larger. The estimate also keeps $k_d$ fixed. More adsorbed hydrogen would speed chlorine removal, so the sign of the total effect of H$_2$ is left open. Etching through SiCl$_2$ desorption with a 3.30 eV barrier and a prefactor of $10^{15}$ s$^{-1}$ changes net growth by $-1.6\%$; this depends strongly on the rough barrier and becomes $-4\%$ at 3.20 eV, $-10\%$ at 3.10 eV and $-21\%$ at 3.00 eV. An attraction of 0.05 eV between two chlorine atoms on the same dimer changes it by $+4.6\%$ if the removal rate per chlorine atom stays the same. If the attraction also raises the removal barrier of paired chlorine, growth can fall instead. Using 100 sites instead of 20 matters by 0.15\%.

Random placement rests on a hopping rate of about $1.3\times10^6$ s$^{-1}$, far above $k_a$ and $k_d$. On an explicit six-site ring with this rate, growth agrees with the mixed model to better than 0.001\%; freezing the hops lowers it by 7.6\%. Steps, strain, gas transport and coverage-dependent barriers are left out. They would alter the propensities and hence the numerical sensitivities. Equation \eqref{main} would still apply to the enlarged Markov model under its stated conditions, for every rate constant that multiplies the whole propensity of a single channel. The main values are listed in the numerical output.

\section*{Computed values}
\begin{verbatim}
Temperature 1100 K; SiH2Cl2 pressure 0.10 Torr
Sticking 1.0e-03; Cl barrier 3.10 eV; prefactor 1.0e+15 1/s
Sites 20; horizon 1.0 s; lattice constant 0.5431 nm
Adsorption rate per bare dimer 31.085 1/s
Removal rate per Cl atom 6.266 1/s
Mean adsorption count 45.416; mean removal count 78.043
Mean final Cl number 12.790; coverage 0.6395
Mean thickness 0.3083 nm = 3.083 angstrom
Steady growth rate 0.2720 nm/s
Count derivative, ln ka: master 10.5385, covariance 10.5385
Count derivative, ln kd: master 29.5317, covariance 29.5317
Final-Cl derivative, ln ka: master 2.7771, cov 2.7771
Final-Cl derivative, ln kd: master -2.7771, cov -2.7771
KMC paths 40000; count derivative, ln ka 10.420 +/- 0.138
KMC count derivative, ln kd 29.383 +/- 0.219
Score variances: Ma 45.416, Md 78.043
Count variance 14.3128; lower bound 13.6203
Cov(Aa,Ma) -34.8777; explicit term <Aa> 45.4162
Sum of count derivatives 40.0702; t*slope 40.0702
Log-log sensitivities: ka 0.2320, kd 0.6502
Apparent activation energy: score 2.0048 eV, direct 2.0048 eV
Reweighted count at 1.05 kd: 46.867 +/- 0.127
Master-equation count at 1.05 kd: 46.881
Std per path for ln kd: centred 43.83, uncentred 404.46
Count-estimator relative std per path: 1 s 1.484, 4 s 1.466
Final-Cl estimator variance: 1 s 335.50, 2 s 672.66, 4 s 1347.02
Stationary Cl derivative, ln kd -2.77711
Window 0.02 s: covariance -1.21835, initial -1.55876
Window 0.10 s: covariance -2.62295, initial -0.15415
Window 0.30 s: covariance -2.77664, initial -0.00047
Estimator variance for 0.30 s stationary window 108.32
Paths for 5% standard error: window 5618, 4 s 69863
Cl hopping barrier 1.50 eV; prefactor 1e13 1/s; rate 1.341e+06 1/s
Six-site growth error of mixing: fast hops -0.00006 %
Six-site growth change with hopping frozen -7.591 %
H2 inputs: 20 Torr, sticking 1e-05, barrier 2.50 eV
Steady growth change from hydrogen blocking -2.60 %
HCl pressure 0.010 Torr; readsorption effect -6.14 %
SiCl2 barrier 3.30 eV; net etching effect -1.59 %
Cl pairing energy 0.050 eV; growth effect 4.58 %
Growth change for 100 instead of 20 sites 0.146 %
Thickness change per 1 K temperature error 1.923 %
\end{verbatim}
